# Half a state from each band: the end of a dimerized carbon chain

**The claim.** The end of a dimerized chain can hold a state inside the band gap. Per spin, that state is paid for by half a state from the valence band and half a state from the conduction band. With the valence band full, the end then carries charge $+e$, $0$ or $-e$ when the gap state holds 0, 1 or 2 electrons.

You will derive this twice. Cover the text below each **Predict** line until you have an answer.

## The model and its conventions

Take independent electrons on a model carbon chain with one $\pi$ orbital per site. Cell $n$ contains sites $a_n$ and $b_n$. The hopping is $v>0$ inside a cell and $w>0$ between cells, and all site energies are zero. With $a_n,b_n$ also denoting the amplitudes,

$$E a_n = v b_n + w b_{n-1},\qquad E b_n = v a_n + w a_{n+1}.$$

Each site has a core of charge $+e$, with $e>0$, so one electron per site gives a neutral chain. States are counted per spin unless spin is mentioned. The bulk reference is one valence state ($E<0$) and one conduction state ($E>0$) per cell. The case of interest is $w>v$: the end cuts a strong bond.

For numbers, use assumed hoppings $v=$ 2 eV and $w=$ 3 eV, and a chain of $N=$ 20 cells.

## Route 1: count standing waves

Let the chain run from $n=1$ to $N$. The missing neighbours impose $b_0=0$ and $a_{N+1}=0$.

**Predict:** which standing wave satisfies the left condition?

Take $b_n=\sin kn$ with $0<k<\pi$. Define a modulus and a phase by

$$v+we^{ik}=\rho(k)e^{i\varphi(k)},\qquad \rho^2=v^2+w^2+2vw\cos k,\qquad 0\le\varphi\le\pi .$$

The first equation of motion gives $Ea_n=v\sin kn+w\sin k(n-1)=\rho\sin(kn-\varphi)$. The second then requires $E^2=\rho^2$. Hence $E=\pm\rho$ and $a_n=\pm\sin(kn-\varphi)$. The right condition becomes

$$2k(N+1)-2\varphi(k)=2\pi m,\qquad m\ \text{integer}.$$

**Predict:** how many solutions lie strictly between $k=0$ and $k=\pi$?

Let $F(k)=(N+1)k-\varphi(k)$. Differentiating the phase gives

$$\varphi'(k)=\frac{w(w+v\cos k)}{v^2+w^2+2vw\cos k}.$$

For $w>v$ this is largest at $k=\pi$, where it equals $w/(w-v)$. Assume $N+1>w/(w-v)$, so that $F$ increases throughout. At the lower edge $F(0)=0$. At the upper edge $v+we^{i\pi}=v-w$ is negative, so $\varphi(\pi)=\pi$ and $F(\pi)=N\pi$.

Both edge values are multiples of $\pi$, but at both edges every amplitude vanishes. Each edge therefore removes half a state from the count $F(\pi)/\pi$:

$$N_{\text{band}}=\left[N+1-\frac{\varphi(\pi)}{\pi}\right]-\frac12-\frac12=N-\frac{\varphi(\pi)}{\pi}=N-1 .$$

Each allowed $k$ gives one state at $+\rho$ and one at $-\rho$, so each band has lost one state.

**Check yourself:** what changes if $v>w$? Now $\varphi(\pi)=0$, and $\varphi'\le w/(v+w)<1$ keeps $F$ increasing. Each band has $N$ states, and none is left for the gap.

### Find the missing two states

For $w>v$, the chain has $2N$ states and the bands hold $2N-2$.

**Predict:** what must happen to $k$ for the other two?

Set $k=\pi+i\kappa$ with $\kappa>0$, which gives $b_n\propto(-1)^n\sinh\kappa n$. The right condition becomes

$$v\sinh\kappa(N+1)=w\sinh\kappa N .$$

The ratio $\sinh\kappa N/\sinh\kappa(N+1)$ starts at $N/(N+1)$ for $\kappa\to0$ and tends to zero for large $\kappa$. It therefore passes through $v/w$ if $v/w<N/(N+1)$, which is the condition on $N$ already assumed. Inserting the result into $E^2=v^2+w^2-2vw\cosh\kappa$ gives

$$E=\pm\frac{w\sinh\kappa}{\sinh\kappa(N+1)},\qquad a_n=\pm(-1)^n\sinh\kappa(N+1-n),\qquad b_n=(-1)^n\sinh\kappa n .$$

Since $\cosh\kappa>1$, we have $E^2<(w-v)^2$: both states lie in the gap. In the numerical model the gap is 2.00 eV and the two levels are 1.00 meV apart.

The sum and difference of the two states live on one sublattice each. The $a$ combination decays from the left end, and the $b$ combination from the right. As $N\to\infty$ the splitting vanishes, leaving one gap state per end.

### Share the loss between the ends

Inversion exchanges $a_n$ with $b_{N+1-n}$ and maps the chain onto itself. The two ends must share each band's loss equally:

$$\Delta N_{\text{val}}=\Delta N_{\text{cond}}=-\frac12,\qquad \Delta N_{\text{gap}}=+1\qquad\text{per end and spin.}$$

The three changes add to zero.

**Predict:** what is the charge when the valence band is full and the gap states are empty?

The cores carry $+2Ne$. With two spins, the valence electrons carry $-2(N-1)e$. The total is $+2e$, and inversion puts $+e$ in each half of the chain. Now place $\nu$ electrons in the left end state. For $N\to\infty$ that state lies in the left half, so

$$Q_{\text{end}}=e(1-\nu),\qquad \nu=0,1,2 .$$

The end is neutral at $\nu=1$, when the spin-degenerate gap state is half filled.

## Route 2: balance the weight on each site

Forget the wave numbers and the second end. Consider a semi-infinite chain, $n=1,2,\dots$, with $b_0=0$ and $w>v$.

**Predict:** what happens to the energy if you reverse the sign of every $b$ amplitude?

Let $S$ perform that reversal. The Hamiltonian $H$ connects $a$ sites to $b$ sites, so $SHS=-H$. A state at energy $E$ has a partner at $-E$ with the same probability on every site.

### Find the unpaired state

At $E=0$ the first equation of motion reads $vb_n+wb_{n-1}=0$. Starting from $b_0=0$, it makes every $b_n$ vanish. The second gives $a_{n+1}=-(v/w)a_n$. Since $v<w$, this can be normalized, and the zero-energy state $\chi$ has

$$|\chi(a_n)|^2=\left(1-\frac{v^2}{w^2}\right)\left(\frac{v}{w}\right)^{2(n-1)},\qquad |\chi(b_n)|^2=0 .$$

**Predict:** could another bound state sit in the gap at $E\neq0$?

Eliminating the $a$ amplitudes gives

$$E^2b_n=(v^2+w^2)b_n+vw(b_{n+1}+b_{n-1}),\qquad b_0=0 .$$

Its solutions are proportional to $\lambda^n-\lambda^{-n}$, or to $n\lambda^n$ with $\lambda=\pm1$ when the roots coincide. None decays unless every $b_n$ is zero. Then $Ea_n=0$ removes the $a$ amplitudes too. So $\chi$ is the sole bound state.

### Apply completeness

Let $W_-(j)$ and $W_+(j)$ be the total probabilities on site $j$ from the valence and conduction bands. The eigenstates form a complete set, and the partner states have equal weights:

$$W_-(j)+W_+(j)+|\chi(j)|^2=1,\qquad W_-(j)=W_+(j).$$

**Predict:** solve for the valence weight before reading on.

$$W_-(j)=\frac12-\frac12|\chi(j)|^2 .$$

In the infinite chain there is no bound state, and the same argument gives $W_-=\tfrac12$. The end therefore changes the valence count by

$$\Delta N_{\text{val}}=-\frac12\sum_j|\chi(j)|^2=-\frac12 ,$$

and the conduction count by the same amount. This is the sum rule again, now resolved site by site.

### Read off the charge

Fill the valence band with both spins and put $\nu$ electrons in $\chi$. The charge on site $j$ is

$$q_j=e\left[1-2W_-(j)-\nu|\chi(j)|^2\right]=e(1-\nu)|\chi(j)|^2 .$$

Summing over sites gives $Q_{\text{end}}=e(1-\nu)$:

| Electrons in the end state | End charge | Total spin |
|---|---|---|
| 0 | $+e$ | 0 |
| 1 | 0 | 1/2 |
| 2 | $-e$ | 0 |

The filled valence band has zero spin, so the spin comes from the end state.

**Try it:** how much of the charge lies in the first three cells when $\nu=0$? Summing the geometric series gives $e[1-(v/w)^6]$, which is 0.912 $e$ in the numerical model. The first site alone carries 0.556 $e$. At $\nu=1$ every site is neutral, as well as the end as a whole.

## What each route assumes

Both routes assume independent electrons, equal site energies, hopping between nearest neighbours, one compensating core charge per site and a full valence band.

**Route 1** also assumes:

- uniform alternating hoppings up to both terminations, so that one standing-wave form fits the whole chain;
- $N+1>w/(w-v)$ for the count with two gap states;
- inversion symmetry of the finite chain, which divides the loss equally between its ends;
- the limit $N\to\infty$, which assigns one gap state to each end.

**Route 2** also assumes:

- a semi-infinite chain with $w>v$, which supplies one normalized zero-energy state and no other bound state;
- the symmetry $SHS=-H$, which divides the loss equally between the bands;
- completeness of the eigenstates on every site.

Route 2 needs no inversion symmetry and no second end. Route 1 obtains the loss from the phase $\varphi(\pi)=\pi$ and the two band edges, without a sum over site probabilities.